# Broken-Symmetry Hartree-Fock Instability of the Half-Filled Hubbard Dimer, part 2

Two electrons occupy two sites $i=1,2$, with one orbital per site. The operator $c^\dagger_{i\sigma}$ puts an electron of spin $\sigma$ on site $i$, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. The Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},$$

with $t>0$ and $U>0$. The zero of energy is one electron on an isolated site, and $2t$ is the bonding-antibonding splitting.

Hartree-Fock theory here minimises $\langle H\rangle$ over single Slater determinants. It suffices to consider up and down orbitals with site amplitudes $(\cos a,\ \sin a)$ and $(\cos b,\ \sin b)$, for which

$$E(a,b)=-t(\sin2a+\sin2b)+\frac U2\left(1+\cos2a\cos2b\right).$$

Their overlap is $q=\cos(a-b)$, and we write $a-b=\theta$. The excess charge on site 1 is $\delta=\cos(a+b)\cos(a-b)$. On the spin path $a+b=\pi/2$, $\delta=0$ and the energy is $-2tq+Uq^2/2$, the second term being the repulsion.

Up to the threshold $U=2t$ the lowest determinant is symmetric, with $q=1$ and $E_{\rm sym}=-2t+\tfrac U2$. Above it the lowest determinant is the broken one, with

$$q=\frac{2t}{U},\qquad m=\sqrt{1-q^2},\qquad E_{\rm HF}=-\frac{2t^2}{U}.$$

Here $m$ is the size of the equal and opposite site moments, counted in electrons.

The same state can be sought by iterating a mean field. With up density $(1\pm m)/2$ on sites 1 and 2 respectively, and the reverse for down, the mean-field levels of either spin are $U/2\pm R$, where $R=\sqrt{t^2+\Delta^2}$ and $\Delta=Um/2$. Self-consistency requires

$$m=\frac{Um/2}{\sqrt{t^2+U^2m^2/4}} .$$

One solution is $m=0$, for every $U$. Any other has $R=U/2$, which gives the moment above and exists for $U>2t$.

Q: So if $m=0$ always solves the equations, an iteration could stay there above the threshold?

A: Yes. If it starts with one electron on each site and equal up and down densities, every later step keeps them so. For a small starting moment, the right-hand side is $(U/2t)\,m$ to leading order. Each step multiplies the moment by $U/2t$, so it dies out below the threshold and grows above it. A safe start is one electron on each site with some moment of opposite sign on the two. Opposite moments alone do not guarantee convergence. If both spins are updated at once from a start that also carries excess charge, such as up density $0.6$ and down density $0.55$ on site 1 at $U=3t$, the charge swings between the sites from step to step and never settles.

Q: What happens to the orbital energies?

A: The gap between the two levels of either spin is $2R$. It is $2t$ in the symmetric state and $U$ in the broken one, because there $R=U/2$. The two values agree at the threshold. These are differences of mean-field levels, and I make no claim that they equal excitation energies of the dimer.

The levels also confirm the total energy. Two electrons in the lower levels contribute $2(U/2-R)=0$ in the broken state. This sum counts the repulsion twice, once for each electron, so we subtract it once. The repulsion is $\tfrac U2q^2=2t^2/U$, and the total is $-2t^2/U$, as before.

Q: Now my main objection. The Hamiltonian does not prefer any spin direction, so a ground state with an up moment on one site looks like an artefact. Does the real ground state of the dimer do this?

A: It does not. Let me solve the problem exactly. Define the doubly occupied states $D_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle$ and the two states with one electron per site,

$$K_1=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\qquad K_2=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle .$$

Hopping acts on $K_1$ in two ways. Moving the up electron to site 2 gives $D_2$, and moving the down electron to site 1 gives $D_1$. The operators keep their order, so no sign appears, and $HK_1=-t(D_1+D_2)$. In the same manner $HK_2=-t(D_1+D_2)$.

The combination $(K_1-K_2)/\sqrt2$ therefore has energy zero. It is one member of the spin triplet. The other two have parallel spins, where hopping is blocked by the Pauli principle and no site is doubly occupied, so they also have energy zero.

The combination $C=(K_1+K_2)/\sqrt2$ is a singlet. It couples to the ionic singlet $I=(D_1+D_2)/\sqrt2$:

$$HC=-\frac{2t}{\sqrt2}(D_1+D_2)=-2t\,I .$$

The remaining state $(D_1-D_2)/\sqrt2$ is uncoupled and has energy $U$. In the basis $(C,I)$,

$$H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E_0=\frac{U-\sqrt{U^2+16t^2}}{2}.$$

Since $E_0<0$, the ground state is a single singlet. Exchanging up and down changes a singlet at most by an overall sign, yet it reverses the site moment. The moment must equal its own negative, so it is zero. Nor does $E_0$ have a singular point at $U=2t$, because the argument of the root stays positive. The onset belongs to the Hartree-Fock approximation and marks no transition of the dimer.

Q: Then the broken state is simply wrong, and the symmetric one is better?

A: It depends on the quantity. The symmetric state has the right spin, but its energy becomes bad. At $U=3t$ the exact energy is $-1.00t$, the broken determinant gives $-0.67t$ and the symmetric one $-0.50t$. As $U$ grows further, $E_{\rm sym}$ rises without limit while the other two approach zero.

The broken state captures the suppression of double occupation, at the price of the spin. We can measure that price. For total $S_z=0$, the operator identity $S^2=S_-S_++S_z(S_z+1)$ reduces $\langle S^2\rangle$ to the squared norm of $S_+$ acting on the determinant. $S_+$ turns the down electron into an up electron in the same spatial orbital. The result has two up electrons in orbitals of overlap $q$, and its squared norm is the determinant of their overlap matrix:

$$\langle S^2\rangle=\begin{vmatrix}1&q\\q&1\end{vmatrix}=1-q^2=m^2 .$$

A triplet has $S(S+1)=2$ and a singlet has zero. The broken determinant is therefore a mixture with triplet weight $w=m^2/2$. For large $U/t$ the weight approaches one half.

Q: If you know the weight of the impurity, you can remove it.

A: Here we can. $H$ conserves total spin, so singlet and triplet parts do not interfere in the energy: $E_{\rm HF}=(1-w)E_S+w\cdot0$, the triplet energy being zero. From $w=\tfrac12(1-4t^2/U^2)$ we get $1-w=\tfrac12(1+4t^2/U^2)$, and the singlet part has energy

$$E_S=\frac{-2t^2/U}{\tfrac12(1+4t^2/U^2)}=-\frac{4t^2U}{U^2+4t^2}.$$

For $U\gg t$ this tends to $-4t^2/U$. The exact energy does too, since $\sqrt{U^2+16t^2}\simeq U+8t^2/U$. The unprojected determinant gives only half of it.

Q: Why half?

A: At large $U$ the determinant approaches one of the two arrangements $K_1$ or $K_2$. Second-order perturbation theory lets $K_1$ visit $D_1$ and $D_2$, each with amplitude $-t$ and energy cost $U$. This lowers it by $2t^2/U$. Because $K_2$ reaches the same two states with the same amplitudes, there is also a coupling $-2t^2/U$ between $K_1$ and $K_2$. The singlet $C$ collects both contributions. A determinant frozen near one arrangement collects the first alone.

Q: Let us have numbers for something that matters in a memory device.

A: Take two oxygen vacancies in hafnia, each singly charged and so holding one trapped electron. Such vacancies serve as traps and filament sites in models of oxide memory. I use $t=0.30$ eV, $U=2.0$ eV and a separation of $0.50$ nm. These are rough values of a plausible size and were not computed for hafnia.

The threshold is $2t=0.60$ eV, well below $U$. The overlap is $q=0.60/2.0=0.30$, and $m=\sqrt{1-0.09}=0.95$. The energies are

$$E_{\rm sym}=-0.60+1.00=0.40\ {\rm eV},\qquad E_{\rm HF}=-\frac{2(0.30)^2}{2.0}=-0.090\ {\rm eV}.$$

The mean-field gap rises from $0.60$ to $2.0$ eV. The triplet weight is $w=0.91/2=0.455$, so $E_S=-0.090/0.545=-0.165$ eV. The exact energy is

$$E_0=\frac{2.0-\sqrt{4.00+1.44}}{2}=-0.166\ {\rm eV}.$$

"Exact" refers to this two-site model and not to the vacancy pair in the oxide.

Q: What would go wrong if I used the determinant as it stands?

A: The triplet lies at zero, so the exact singlet-triplet splitting is $0.166$ eV. Reading it as the distance from the broken determinant to the triplet gives $0.090$ eV, which is 46 per cent too small relative to the exact value. Dividing by $1-w$ repairs nearly all of that in this example. Likewise, the antiparallel moments of $0.95$ should not be read as static magnetism of the pair.

Q: Your Hamiltonian has no repulsion between electrons on different vacancies. At half a nanometre that can hardly be small.

A: It is not. Add $Vn_1n_2$, where $n_i$ is the total number on site $i$. The single up electron cannot be on both sites, nor can the down electron, so only opposite spins contribute. Along the path $a+b=\pi/2$ we have $\sin b=\cos a$ and $\cos b=\sin a$, and

$$\langle n_1n_2\rangle=\cos^2a\sin^2b+\sin^2a\cos^2b=\cos^4a+\sin^4a=1-\tfrac12\sin^22a .$$

With $2a=\pi/2+\theta$, $\sin2a=\cos\theta=q$. The energy becomes

$$E=V-2tq+\frac{U-V}{2}q^2 .$$

Apart from the constant, $U$ has been replaced by $U-V$: an electron that leaves a doubly occupied site still feels its partner next door. The spin instability moves to $U-V=2t$.

To size $V$, I give the trap a Gaussian orbital proportional to $e^{-\alpha r^2}$ and a rough electronic dielectric constant $\varepsilon=4$. With $\kappa=e^2/(4\pi\varepsilon_0\varepsilon)=0.36$ eV nm, the normalised density has the Fourier transform $e^{-k^2/8\alpha}$, and its repulsion with an equal density on the same site is

$$U=\frac{2\kappa}{\pi}\int_0^\infty e^{-k^2/4\alpha}\,dk=2\kappa\sqrt{\frac{\alpha}{\pi}} .$$

Requiring $U=2.0$ eV fixes $\alpha$ and gives an rms radius $\sqrt{3/4\alpha}=0.18$ nm. The clouds hardly overlap at $0.50$ nm, so $V$ is close to the point-charge value $0.36/0.50=0.72$ eV. Then $U-V=1.28$ eV, still above $0.60$ eV, and the moment falls to $\sqrt{1-(0.60/1.28)^2}=0.88$. With $V$ held fixed, the threshold for $U$ itself has risen from $0.60$ to $1.32$ eV.

Q: Direct exchange between the two orbitals would favour parallel spins. Might it reverse the order?

A: Not with these orbitals. The product of two equal Gaussians a distance $d$ apart is again a Gaussian density of the same width, centred halfway and reduced by the overlap $s=e^{-\alpha d^2/2}=0.048$. Its self-repulsion is $s^2U$, about 5 meV. The exact splitting with $V$ included is $0.24$ eV, so exchange is a correction of a few per cent. The estimate ignores that the site orbitals of the model should be orthogonal.

Q: And the conditions in a device: field, temperature, a lattice that moves?

A: A field of $2$ MV/cm along the pair is $0.2$ V/nm and shifts the site energies by $0.10$ eV relative to each other. Including $V$, the lowest determinant then moves $0.014$ electrons between the sites, and $m$ stays at $0.88$. At $358$ K, $kT$ is $31$ meV, and without the field, on a fixed lattice, the thermal population of the triplet is about $0.14$ per cent.

The lattice is the serious matter. Let the ions around a vacancy respond by a displacement $x$, with energy $gx(n_i-1)+\tfrac12kx^2$, where $g$ is a coupling, $k$ now a spring constant and $n_i$ the mean charge. The minimum is at $x=-g(n_i-1)/k$ and lowers the energy by $\lambda(n_i-1)^2$, with $\lambda=g^2/2k$. For two sites the gain is $2\lambda\delta^2$. The spin path has $\delta=0$ and gains nothing, so the energy along it is unchanged. A state with both electrons mostly on one vacancy does gain. If $\lambda$ is large enough, that state is still the lowest when $U-V$ passes $2t$, and moments then appear in the lowest state only at a larger $U$.

Q: How near is that competitor?

A: Near enough to matter. Put both electrons in one orbital, $a=b$, and write $u=\sin2a$. Then $\delta^2=\cos^22a=1-u^2$ and $\langle n_1n_2\rangle=2\cos^2a\sin^2a=u^2/2$, so

$$E_{\rm pair}=-2tu+\frac U2(2-u^2)+\frac V2u^2-2\lambda(1-u^2).$$

The broken state has energy $V-2t^2/(U-V)=0.72-0.14=0.58$ eV. For each $u$, setting the two energies equal gives a value of $\lambda$, and the paired state first wins at the smallest of these values. With $W=U-V$, the paired energy minus the broken one is $W+2t^2/W-2tu-\tfrac W2u^2-2\lambda(1-u^2)$, which can be regrouped as

$$\frac W2\left(u-\frac{2t}{W}\right)^2+(W-2\lambda)(1-u^2).$$

Neither term is negative while $2\lambda\le W$. The smallest value is therefore $\lambda=W/2=0.64$ eV, reached at $u=2t/W=0.47$. A numerical scan over both angles also puts the smallest such value at $0.64$ eV.

For hafnia I would take a relaxation energy of roughly $0.5$ eV per site, without trusting it to better than a few tenths. At $0.5$ eV the moment survives at $0.88$, even with $V$ and the field included. Beyond $0.64$ eV, without the field, the paired state is lower and the moment drops from $0.88$ to zero. The field favours charge on one side and lowers this limit to about $0.58$ eV. These limits compare determinants. With the exact two-electron ground state on the same classical lattice, the charge moves onto one vacancy later, at about $0.70$ eV without the field and $0.64$ eV with it. In every case the margin above $0.5$ eV is smaller than the uncertainty of the relaxation energy, so the model with these rough inputs cannot decide whether a given vacancy pair keeps one electron on each site.

Q: So what may I conclude when a calculation on such a pair shows opposite moments?

A: Within this model, that $U-V$ exceeds the bonding-antibonding splitting $2t$ and that double occupation is being suppressed. The moments themselves come from using one determinant for a singlet that needs two arrangements. In an actual oxide calculation I would compare the charge on each vacancy, the value of $\langle S^2\rangle$ and the energy of a relaxed paired state before drawing more from it. The numerical output below lists the main values used here.

## Table of computed values

```
ONSET AND TABLE (energies in units of t)
onset U/t from numerical curvature: 2.00000
U/t=1.000: m=0.0000, E_HF=-1.5000, E_sym=-1.5000, E_exact=-1.5616
U/t=1.900: m=0.0000, E_HF=-1.0500, E_sym=-1.0500, E_exact=-1.2642
U/t=2.000: m=0.0000, E_HF=-1.0000, E_sym=-1.0000, E_exact=-1.2361
U/t=2.100: m=0.3049, E_HF=-0.9524, E_sym=-0.9500, E_exact=-1.2089
U/t=3.000: m=0.7454, E_HF=-0.6667, E_sym=-0.5000, E_exact=-1.0000
U/t=6.667: m=0.9539, E_HF=-0.3000, E_sym=1.3333, E_exact=-0.5540
EXAMPLE
hopping t = 0.30 eV, repulsion U = 2.00 eV
separation = 0.50 nm
onset repulsion 2t = 0.60 eV
orbital overlap q = 0.300
site moment m = 0.9539 (electron spins)
orbital gap: symmetric 0.600 eV, broken 2.000 eV
symmetric HF energy = 0.4000 eV
broken HF energy = -0.0900 eV
<S^2> of broken state = 0.9100
triplet weight in broken state = 0.4550
singlet-projected energy = -0.1651 eV
exact ground energy = -0.1662 eV
exact singlet-triplet splitting = 0.1662 eV
NEGLECTED EFFECTS
electronic dielectric constant = 4.0
rms radius of trap orbital = 0.176 nm
intersite repulsion V = 0.720 eV
U - V = 1.280 eV, moment with V = 0.8834
onset U with V held fixed = 1.320 eV
Gaussian overlap = 0.0483
direct exchange estimate = 4.67 meV
exact splitting with V = 0.2372 eV
field = 2.0 MV/cm, site energy difference = 0.100 eV
with V and field: m = 0.8819, site-1 excess charge = -0.0142 electrons
lattice relaxation per site = 0.50 eV
relaxation limit for pairing (with V) = 0.640 eV
with V, field, lattice: m = 0.8804, site-1 excess charge = -0.0200 electrons
temperature = 358 K, kT = 30.9 meV
thermal triplet population (with V) = 0.137 %
```
